**Numerical test of Buckingham's expansion for H and NaH**

The program tests the expansion of the energy in a static field $F_a$ and its gradient $F_{ab}$, with permanent moments $\mu,\Theta$ and response tensors $\alpha,A,C,B,\beta$. For hydrogen it asserts the closed response functions and the isotropic tensor forms, and obtains $\alpha=4.5$, $C_{zz,zz}=5$ and $B_{zz,zz}=-106.5$ atomic units. The resulting $R^{-4}$, $R^{-6}$ and $R^{-7}$ coefficients for a distant proton are asserted against a separate two-centre solution of H$_2^+$, within tolerances set by the extrapolation. For NaH, in a two-valence-electron full-CI model with a frozen core, sums over states and the reduced linear-molecule formulas are compared with direct diagonalization in a quadratic potential. The energy derivatives agree to a largest relative deviation of $4.1\times10^{-6}$, and derivatives of the induced moments are asserted as well. The remainders scale with observed orders 4.99 for the gradient part and 4.05 for the pure-field part. The changes of $\Theta$ and $A$ on moving the origin from Na to H are also asserted.

## Numerical check

```python
"""Energy of a molecule in a nonuniform static field (atomic units).

Result under test, with F_a = -d_a phi and G_ab = -d_a d_b phi (traceless):
  U = U0 - mu.F - Theta:G/3 - alpha:FF/2 - A:FG/3 - C:GG/6 - B:FFG/6
      - beta:FFF/6 - gamma:FFFF/24 + ...
mu, Theta: dipole and traceless quadrupole; alpha, A, C, B, beta: response
tensors from sums over states. Their reduced forms for a sphere (H atom) and
for a linear molecule (NaH) are compared with direct solutions.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.sparse import csr_matrix
from scipy.special import eval_laguerre, eval_genlaguerre
from pyscf import gto, scf

delta = np.eye(3)

# ---------- Hydrogen atom: closed response functions and full tensors -------
# (H0 - E0) [P g psi0] = P psi0 for a solid harmonic P of degree l,
# with g = 1/l + r/(l+1); checked symbolically.
X = sp.symbols('x y z', positive=True)
rad = sp.sqrt(sum(c**2 for c in X))
for degree, harmonic in ((1, X[2]), (2, (3*X[2]**2 - rad**2)/2)):
    f_resp = harmonic*(sp.Rational(1, degree) + rad/(degree + 1))
    acted = sum(-sp.diff(f_resp, c, 2)/2 + c/rad*sp.diff(f_resp, c) for c in X)
    assert sp.simplify(acted - harmonic) == 0

# Quadrature that is exact for polynomials times the 1s density.
xr, wr = np.polynomial.laguerre.laggauss(12)
ct, wt = np.polynomial.legendre.leggauss(8)
az = 2*np.pi*np.arange(12)/12
rr, cc, pp = np.meshgrid(xr/2, ct, az, indexing='ij')
weight = (wr*xr**2/2)[:, None, None]*(wt/2)[None, :, None]*np.ones(12)/12
weight, rr, cc, pp = (v.ravel() for v in (weight, rr, cc, pp))
ss = np.sqrt(1 - cc**2)
pts = np.array([rr*ss*np.cos(pp), rr*ss*np.sin(pp), rr*cc])
assert abs(weight.sum() - 1) < 1e-11
mu_h = -pts
th_h = -0.5*(3*pts[:, None]*pts[None] - delta[:, :, None]*rr**2)
g1, g2 = 1 + rr/2, 0.5 + rr/3
alpha_h = 2*np.einsum('ak,bk,k->ab', mu_h, mu_h, g1*weight)
A_h = 2*np.einsum('ak,bck,k->abc', mu_h, th_h, g2*weight)
C_h = 2/3*np.einsum('abk,cdk,k->abcd', th_h, th_h, g2*weight)
B_h = np.einsum('ak,bk,cdk,k->abcd', mu_h, mu_h, th_h,
                (2*g1**2 + 4*g1*g2)*weight)
iso = (0.75*(np.einsum('ac,bd->abcd', delta, delta)
             + np.einsum('ad,bc->abcd', delta, delta))
       - 0.5*np.einsum('ab,cd->abcd', delta, delta))
a_H, C_H, B_H = alpha_h[2, 2], C_h[2, 2, 2, 2], B_h[2, 2, 2, 2]
assert np.allclose(alpha_h, a_H*delta, atol=1e-9)
assert np.allclose(A_h, 0, atol=1e-9)
assert np.allclose(C_h, C_H*iso, atol=1e-9)
assert np.allclose(B_h, B_H*iso, atol=1e-8)


# ---------- Hydrogen atom and a distant proton: two-centre solution --------
def two_centre_shift(R, parity):
    """Total energy of H2+ plus 1/2, by separation in spheroidal coordinates."""
    n_xi, n_eta = 16, 54
    x, w = np.polynomial.laguerre.laggauss(n_xi + 3)
    lag = np.array([eval_laguerre(n, x) for n in range(n_xi)])
    dlag = np.array([(-eval_genlaguerre(n - 1, 1, x) if n else 0*x)
                     for n in range(n_xi)]) - lag/2
    ell = np.arange(n_eta + 2)
    off = (ell[:-1] + 1)/np.sqrt((2*ell[:-1] + 1)*(2*ell[:-1] + 3))
    eta = np.diag(off, 1) + np.diag(off, -1)
    eta2 = (eta @ eta)[:n_eta, :n_eta][parity::2, parity::2]
    lev = ell[:n_eta][parity::2]

    def mismatch(shift):
        p = np.sqrt((0.5 + 1/R - shift)*R*R/2)
        xi = 1 + x/(2*p)
        m_xi = ((lag*(w*(2*R*xi - p*p*xi*xi))) @ lag.T
                - (dlag*(w*x*(4*p + x))) @ dlag.T)
        m_eta = p*p*eta2 - np.diag(lev*(lev + 1.0))
        return np.linalg.eigvalsh(m_xi)[-1] + np.linalg.eigvalsh(m_eta)[-1]
    return brentq(mismatch, -1e-3, 1e-3, xtol=1e-17, rtol=1e-14)


R_list = np.array([24.0, 32.0, 42.0])
shift = np.array([(two_centre_shift(R, 0) + two_centre_shift(R, 1))/2
                  for R in R_list])


def limit(values):
    """Extrapolate to infinite R with a quadratic in 1/R."""
    return np.linalg.solve(np.vander(1/R_list, 3), values)[-1]


c4 = limit(shift*R_list**4)
c6 = limit((shift + a_H/2/R_list**4)*R_list**6)
c7 = limit((shift + a_H/2/R_list**4 + 1.5*C_H/R_list**6)*R_list**7)
# Tolerances allow for the higher inverse powers left by the extrapolation.
assert abs(c4 + a_H/2) < 0.01
assert abs(c6 + 1.5*C_H) < 0.2
assert abs(c7 - B_H/2) < 1.5

# ---------- NaH: two valence electrons, full CI, frozen core ----------------
bond = 3.6
mol = gto.M(atom=[['Na', (0, 0, 0)], ['H', (0, 0, bond)]], unit='Bohr',
            basis={'Na': 'def2-tzvp', 'H': 'aug-cc-pvdz'}, verbose=0)
mf = scf.RHF(mol)
mf.chkfile = None
mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-12, 1e-8, 100
mf.kernel()
assert mf.converged
n_core = 5
core, act = mf.mo_coeff[:, :n_core], mf.mo_coeff[:, n_core:]
n_act = act.shape[1]
D_core = 2*core @ core.T
h_ao = mf.get_hcore()
v_core = np.asarray(mf.get_veff(mol, D_core))
E_core = mol.energy_nuc() + np.sum(D_core*(h_ao + 0.5*v_core))
h_act = act.T @ (h_ao + v_core) @ act
# In-memory transformation: each pass turns the leading index into an orbital
# index and moves it to the end, so four passes restore the order.
eri = mol.intor('int2e')
for _ in range(4):
    eri = np.tensordot(eri, act, axes=(0, 0))

rows, cols, vals = [], [], []
n_sym = 0
for i in range(n_act):
    for j in range(i + 1):
        members = {i*n_act + j, j*n_act + i}
        for k in members:
            rows.append(k)
            cols.append(n_sym)
            vals.append(len(members)**-0.5)
        n_sym += 1
P = csr_matrix((vals, (rows, cols)), shape=(n_act**2, n_sym))
one = np.eye(n_act)


def singlet(matrix):
    """Symmetric pair functions span the singlet space."""
    return P.T @ (P.T @ matrix).T


def one_body(o):
    return singlet(np.kron(o, one) + np.kron(one, o))


H0 = one_body(h_act) + singlet(eri.transpose(0, 2, 1, 3).reshape(n_act**2, -1))
H0 = (H0 + H0.T)/2


def moment_operators(origin):
    """Total dipole, raw second moment and traceless quadrupole operators."""
    with mol.with_common_orig(origin):
        r1 = mol.intor('int1e_r')
        r2 = mol.intor('int1e_rr').reshape(3, 3, *r1.shape[1:])
    pos = mol.atom_coords() - np.array(origin)
    Z = mol.atom_charges()

    def total(ao, nuclear):
        fixed = nuclear - np.sum(D_core*ao)
        return fixed*np.eye(n_sym) - one_body(act.T @ ao @ act)
    dip = np.array([total(r1[a], Z @ pos[:, a]) for a in range(3)])
    sec = np.array([[total(r2[a, b], Z @ (pos[:, a]*pos[:, b]))
                     for b in range(3)] for a in range(3)])
    trace = sec[0, 0] + sec[1, 1] + sec[2, 2]
    quad = 1.5*sec - 0.5*delta[:, :, None, None]*trace
    return dip, sec, quad


E_all, vec = np.linalg.eigh(H0)
inv_gap = np.zeros(n_sym)
inv_gap[1:] = 1/(E_all[1:] - E_all[0])
dip, sec, quad = moment_operators((0.0, 0.0, 0.0))
m_e, q_e = vec.T @ dip @ vec, vec.T @ quad @ vec
mu0, th0 = m_e[:, 0, 0], q_e[:, :, 0, 0]
m0, q0 = m_e[:, 0, :], q_e[:, :, 0, :]
m_r, q_r = m0*inv_gap, q0*inv_gap
alpha = 2*np.einsum('an,bn->ab', m_r, m0)
A = 2*np.einsum('an,bcn->abc', m_r, q0)
C = 2/3*np.einsum('abn,cdn->abcd', q_r, q0)
m_bar = m_e - mu0[:, None, None]*np.eye(n_sym)
q_bar = q_e - th0[:, :, None, None]*np.eye(n_sym)
mm = np.einsum('ank,bk->abn', m_bar, m_r, optimize=True)
qm = np.einsum('cdnk,bk->cdbn', q_bar, m_r, optimize=True)
mid = np.einsum('an,cdbn->abcd', m_r, qm)
edge = np.einsum('cdn,abn->abcd', q_r, mm)
B = 2*mid + 2*edge + 2*edge.transpose(1, 0, 2, 3)
trip = np.einsum('an,bcn->abc', m_r, mm)
beta = sum(trip.transpose(s) for s in
           ((0, 1, 2), (0, 2, 1), (1, 0, 2), (1, 2, 0), (2, 0, 1), (2, 1, 0)))

x, y, z = 0, 1, 2
C0, C1, C2 = C[z, z, z, z], C[x, z, x, z], C[x, y, x, y]
B0, Bp = B[z, z, z, z], B[x, x, z, z]
B1, B2 = B[x, z, x, z], B[x, y, x, y]
A_par, A_perp = A[z, z, z], A[x, x, z]


def linear_terms(F, G):
    """Energy terms of a linear molecule from its independent constants."""
    perp2 = F[x]**2 + F[y]**2
    cross = F[x]*G[x, z] + F[y]*G[y, z]
    dG = G[x, x] - G[y, y]
    return {
        'mu': -mu0[z]*F[z],
        'Theta': -th0[z, z]*G[z, z]/2,
        'alpha': -(alpha[z, z]*F[z]**2 + alpha[x, x]*perp2)/2,
        'beta': -(beta[z, z, z]*F[z]**3 + 3*beta[z, x, x]*F[z]*perp2)/6,
        'A': -A_par*F[z]*G[z, z]/2 - 2/3*A_perp*cross,
        'C': (-3/8*C0*G[z, z]**2 - 2/3*C1*(G[x, z]**2 + G[y, z]**2)
              - C2*(dG**2 + 4*G[x, y]**2)/6),
        'B': (-(B0*F[z]**2 + Bp*perp2)*G[z, z]/4 - 2/3*B1*F[z]*cross
              - B2*((F[x]**2 - F[y]**2)*dG + 4*F[x]*F[y]*G[x, y])/6)}


# ---------- NaH: direct diagonalization in a quadratic potential ------------
def ground_state(F, G):
    """Adds sum q phi(r), built from raw (not traceless) second moments."""
    H = H0 - np.tensordot(F, dip, 1) - 0.5*np.tensordot(G, sec, 2)
    return H, eigh(H, subset_by_index=[0, 0])[1][:, 0]


def energy(F, G):
    """Expectation value in the eigenvector: less rounding noise."""
    H, v = ground_state(F, G)
    return v @ (H @ v)/(v @ v)


def moments(F, G):
    v = ground_state(F, G)[1]
    return (dip @ v) @ v, (quad @ v) @ v


f_dir = np.array([0.5, -0.3, 0.8])
g_dir = np.array([[-4.0, 2.0, 5.0], [2.0, -3.0, -3.0], [5.0, -3.0, 7.0]])
assert abs(np.trace(g_dir)) < 1e-14
U_zero = energy(0*f_dir, 0*g_dir)


def energy_derivatives(h):
    s, t = 1e-3*h, 5e-5*h
    u = {(i, j): energy(i*s*f_dir, j*t*g_dir) for i, j in
         ((1, 0), (-1, 0), (2, 0), (-2, 0), (0, 1), (0, -1),
          (1, 1), (1, -1), (-1, 1), (-1, -1))}
    return np.array([
        (u[1, 0] - u[-1, 0])/(2*s),
        (u[0, 1] - u[0, -1])/(2*t),
        (u[1, 0] + u[-1, 0] - 2*U_zero)/s**2,
        (u[2, 0] - 2*u[1, 0] + 2*u[-1, 0] - u[-2, 0])/(2*s**3),
        (u[1, 1] - u[1, -1] - u[-1, 1] + u[-1, -1])/(4*s*t),
        (u[0, 1] + u[0, -1] - 2*U_zero)/t**2,
        (u[1, 1] + u[-1, 1] - 2*u[0, 1]
         - u[1, -1] - u[-1, -1] + 2*u[0, -1])/(2*s*s*t)])


numeric = (4*energy_derivatives(0.5) - energy_derivatives(1.0))/3
unit = linear_terms(f_dir, g_dir)
names = ('mu', 'Theta', 'alpha', 'beta', 'A', 'C', 'B')
formula = np.array([unit[k] for k in names])*np.array([1, 1, 2, 6, 1, 2, 2])
deviation = np.abs(numeric/formula - 1)
# Finite differences of third order limit the agreement.
assert np.all(deviation < 2e-3), dict(zip(names, deviation))

mu_free, th_free = moments(0*f_dir, 0*g_dir)


def moment_derivatives(h):
    s, t = 1e-3*h, 5e-5*h
    fp, fm = moments(s*f_dir, 0*g_dir), moments(-s*f_dir, 0*g_dir)
    gp, gm = moments(0*f_dir, t*g_dir), moments(0*f_dir, -t*g_dir)
    return [(fp[1] - fm[1])/(2*s), (fp[1] + fm[1] - 2*th_free)/s**2,
            (gp[0] - gm[0])/(2*t), (gp[1] - gm[1])/(2*t)]


expected = [np.einsum('cab,c->ab', A, f_dir),
            np.einsum('cdab,c,d->ab', B, f_dir, f_dir),
            np.einsum('abc,bc->a', A, g_dir)/3,
            np.einsum('abcd,cd->ab', C, g_dir)]
for half, full, want in zip(moment_derivatives(0.5), moment_derivatives(1.0),
                            expected):
    assert np.max(np.abs((4*half - full)/3 - want)) < 2e-3*np.max(np.abs(want))

# Remainders: gradient part O(lambda^5), pure-field part O(lambda^4).
record = []
for lam in (0.002, 0.001):
    F, G = lam*f_dir, lam**2*g_dir
    terms = linear_terms(F, G)
    U_F, U_FG = energy(F, 0*G), energy(F, G)
    grad_sum = sum(terms[k] for k in ('Theta', 'A', 'C', 'B'))
    field_sum = sum(terms[k] for k in ('mu', 'alpha', 'beta'))
    record.append((F, G, terms, U_FG - U_F, grad_sum, U_F - U_zero, field_sum))
grad_rest = [r[3] - r[4] for r in record]
field_rest = [r[5] - r[6] for r in record]
order_grad = np.log2(abs(grad_rest[0]/grad_rest[1]))
order_field = np.log2(abs(field_rest[0]/field_rest[1]))
assert order_grad > 4.5 and order_field > 3.5

# Change of origin from Na to H.
dip_H, _, quad_H = moment_operators((0.0, 0.0, bond))
v0 = vec[:, 0]
th_H = quad_H[z, z] @ v0 @ v0
A_par_H = 2*np.sum(m_r[z]*(vec.T @ (quad_H[z, z] @ v0)))
A_perp_H = 2*np.sum(m_r[x]*(vec.T @ (quad_H[x, z] @ v0)))
assert abs(dip_H[z] @ v0 @ v0 - mu0[z]) < 1e-8
assert abs(th_H - (th0[z, z] - 2*bond*mu0[z])) < 1e-7
assert abs(A_par_H - (A_par - 2*bond*alpha[z, z])) < 1e-6
assert abs(A_perp_H - (A_perp - 1.5*bond*alpha[x, x])) < 1e-6

# ---------- Output ----------------------------------------------------------
print(f"H atom: alpha = {a_H:.6f}, C_zz,zz = {C_H:.6f}, B_zz,zz = {B_H:.6f} a.u.")
print(f"H + proton, R^-4 coefficient: two-centre {c4:.4f}, formula {-a_H/2:.4f} a.u.")
print(f"H + proton, R^-6 coefficient: two-centre {c6:.3f}, formula {-1.5*C_H:.3f} a.u.")
print(f"H + proton, R^-7 coefficient: two-centre {c7:.2f}, formula {B_H/2:.2f} a.u.")
R = R_list[0]
parts = (-a_H/2/R**4, -1.5*C_H/R**6, B_H/2/R**7)
print(f"R = {R:.0f} bohr: alpha, C, B terms = "
      + ", ".join(f"{v:.4e}" for v in parts) + " hartree")
print(f"R = {R:.0f} bohr: sum {sum(parts):.5e}, two-centre {shift[0]:.5e} hartree")
print(f"NaH: bond {bond} bohr, {n_act} active orbitals, {n_sym} singlet functions")
print(f"NaH: U0 = {E_core + U_zero:.6f} hartree, "
      f"first singlet gap = {E_all[1] - E_all[0]:.5f} hartree")
print(f"NaH: mu_z = {mu0[z]:.5f}, Theta_zz = {th0[z, z]:.4f} a.u. (origin Na)")
print(f"NaH: alpha_zz = {alpha[z, z]:.4f}, alpha_xx = {alpha[x, x]:.4f} a.u.")
print(f"NaH: A_z,zz = {A_par:.3f}, A_x,xz = {A_perp:.3f} a.u.")
print(f"NaH: C_zz,zz = {C0:.2f}, C_xz,xz = {C1:.2f}, C_xy,xy = {C2:.2f} a.u.")
print(f"NaH: B_zz,zz = {B0:.1f}, B_xx,zz = {Bp:.1f} a.u.")
print(f"NaH: B_xz,xz = {B1:.1f}, B_xy,xy = {B2:.1f} a.u.")
print(f"NaH: beta_zzz = {beta[z, z, z]:.2f}, beta_zxx = {beta[z, x, x]:.2f} a.u.")
print(f"Origin at H: Theta_zz = {th_H:.4f}, A_z,zz = {A_par_H:.3f}, "
      f"A_x,xz = {A_perp_H:.3f} a.u.")
e_ch, a0 = const.e, const.physical_constants['Bohr radius'][0]
Eh = const.physical_constants['Hartree energy'][0]
print(f"NaH: mu_z = {mu0[z]*e_ch*a0*const.c/1e-21:.4f} debye, "
      f"Theta_zz = {th0[z, z]*e_ch*a0**2:.4e} C m^2")
print(f"NaH: alpha_zz = {alpha[z, z]*(e_ch*a0)**2/Eh:.4e} C^2 m^2/J")
F, G, terms, grad_direct, grad_sum, field_direct, field_sum = record[0]
print("Example F (x,y,z) = " + ", ".join(f"{v:.4f}" for v in F) + " a.u.")
print("Example F_xx, F_yy, F_zz = "
      + ", ".join(f"{G[a, a]:.2e}" for a in range(3)) + " a.u.")
print(f"Example F_xy, F_xz, F_yz = {G[x, y]:.2e}, {G[x, z]:.2e}, {G[y, z]:.2e} a.u.")
for k in names:
    print(f"Example {k} term = {terms[k]:.6e} hartree")
print(f"Gradient part: terms {grad_sum:.7e}, direct {grad_direct:.7e} hartree")
print(f"Pure-field part: terms {field_sum:.7e}, direct {field_direct:.7e} hartree")
print(f"Gradient remainder: {grad_rest[0]:.3e}, at half lambda {grad_rest[1]:.3e} "
      f"hartree, order {order_grad:.2f}")
print(f"Pure-field remainder: {field_rest[0]:.3e}, at half lambda "
      f"{field_rest[1]:.3e} hartree, order {order_field:.2f}")
print(f"Largest relative deviation of energy derivatives = {deviation.max():.1e}")
print("verified")
```

Printed output:

```
H atom: alpha = 4.500000, C_zz,zz = 5.000000, B_zz,zz = -106.500000 a.u.
H + proton, R^-4 coefficient: two-centre -2.2523, formula -2.2500 a.u.
H + proton, R^-6 coefficient: two-centre -7.552, formula -7.500 a.u.
H + proton, R^-7 coefficient: two-centre -53.55, formula -53.25 a.u.
R = 24 bohr: alpha, C, B terms = -6.7817e-06, -3.9246e-08, -1.1610e-08 hartree
R = 24 bohr: sum -6.83254e-06, two-centre -6.83409e-06 hartree
NaH: bond 3.6 bohr, 36 active orbitals, 666 singlet functions
NaH: U0 = -162.420163 hartree, first singlet gap = 0.11924 hartree
NaH: mu_z = -2.62201, Theta_zz = -7.2490 a.u. (origin Na)
NaH: alpha_zz = 54.1743, alpha_xx = 38.3963 a.u.
NaH: A_z,zz = 247.406, A_x,xz = 107.641 a.u.
NaH: C_zz,zz = 527.49, C_xz,xz = 157.21, C_xy,xy = 35.14 a.u.
NaH: B_zz,zz = 2857.3, B_xx,zz = 7211.4 a.u.
NaH: B_xz,xz = -1046.7, B_xy,xy = -2701.2 a.u.
NaH: beta_zzz = 2953.56, beta_zxx = 1122.23 a.u.
Origin at H: Theta_zz = 11.6295, A_z,zz = -142.649, A_x,xz = -99.698 a.u.
NaH: mu_z = -6.6645 debye, Theta_zz = -3.2523e-39 C m^2
NaH: alpha_zz = 8.9321e-40 C^2 m^2/J
Example F (x,y,z) = 0.0010, -0.0006, 0.0016 a.u.
Example F_xx, F_yy, F_zz = -1.60e-05, -1.20e-05, 2.80e-05 a.u.
Example F_xy, F_xz, F_yz = 8.00e-06, 2.00e-05, -1.20e-05 a.u.
Example mu term = 4.195219e-03 hartree
Example Theta term = 1.014860e-04 hartree
Example alpha term = -9.545258e-05 hartree
Example beta term = -3.237284e-06 hartree
Example A term = -7.493796e-06 hartree
Example C term = -2.136888e-07 hartree
Example B term = -9.928139e-08 hartree
Gradient part: terms 9.3679281e-05, direct 9.3674635e-05 hartree
Pure-field part: terms 4.0965293e-03, direct 4.0963057e-03 hartree
Gradient remainder: -4.646e-09, at half lambda -1.463e-10 hartree, order 4.99
Pure-field remainder: -2.237e-07, at half lambda -1.355e-08 hartree, order 4.05
Largest relative deviation of energy derivatives = 4.1e-06
verified
```
